**Thick-film surface resistivity and its effect on inferred stress**

The program tests the leading resistivity fraction $\delta = 3\lambda(1-p)/(8d)$ of a metal film, where $d$ is the thickness, $\lambda$ the bulk mean free path and $p$ the specular fraction at each surface. It asserts that a discretized kinetic equation agrees with the Fuchs-Sondheimer integral; the largest difference found is $2.4\times10^{-8}$ in the conductivity ratio. Further assertions cover the second-order term, the exponentially small remainder, unequal surfaces, angle-dependent reflection and an ellipsoidal Fermi surface. The bulk conductivity is compared with a Fermi-surface integral, and Stoney's equation with the force and moment balance of a two-layer plate. For a 50 nm model film with a free-electron mean free path of 4.7 nm, the leading increase is 2.81 % and the full model gives 2.89 %. The resistivity and carrier density are rough titanium nitride values, but these results don't describe a well-crystallized titanium nitride film: fits to epitaxial TiN(001) give a mean free path of about 45 nm, so a 50 nm film is not thick in the required sense and its increase would be roughly 20 % or more. In the model film the missing electrical thickness is 1.405 nm, which raises the inferred stress from 1.000 to 1.029 GPa if it is ignored. The output also sizes neglected effects, among which grain boundaries give 3.48 % for the chosen grain size and an effective reflection probability of 0.2 for all directions. The rows for 5 and 10 nm are classical values only, since below about 15 nm the subband spacing exceeds the lifetime broadening in this model.

## Verification by program

```python
# Result under test: a metal film much thicker than its mean free path has
#   rho/rho0 = 1 + delta + O(delta^2),  delta = 3*lambda*(1-p)/(8*d).
# rho, rho0: film and bulk resistivity; lambda: bulk mean free path;
# d: film thickness; p: specular fraction at each surface;
# kappa = d/lambda; mu = |cosine| of the electron direction to the normal.
# The model has a spherical Fermi surface and a single relaxation time.
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy import constants as const

nodes, weights = np.polynomial.legendre.leggauss(24)
MU = 0.5 * (nodes + 1)
W = 0.5 * weights


def sweep(start, step, cells):
    """March g' = (1-g)/(lambda*mu) away from a surface; bulk value is 1."""
    g = np.empty((cells + 1, len(MU)))
    g[0] = start
    keep = (1 - step / 2) / (1 + step / 2)
    gain = step / (1 + step / 2)
    for i in range(cells):
        g[i + 1] = keep * g[i] + gain
    return g


def kinetic_film(kappa, p_low, p_high, cells=800, passes=12):
    """Conductivity ratio and current profile from the kinetic equation."""
    step = kappa / cells / MU
    down_arriving = np.zeros(len(MU))
    for _ in range(passes):
        up = sweep(p_low * down_arriving, step, cells)
        down = sweep(p_high * up[-1], step, cells)
        down_arriving = down[-1]
    profile = 0.75 * (up + down[::-1]) @ (W * (1 - MU**2))
    mean = (profile.sum() - 0.5 * (profile[0] + profile[-1])) / cells
    return mean, profile


def fuchs_sondheimer(kappa, p):
    """Conductivity ratio from the derived angular integral."""
    def integrand(mu):
        e = np.exp(-kappa / mu)
        return (mu - mu**3) * (1 - e) / (1 - p * e)
    return 1 - 1.5 * (1 - p) / kappa * quad(integrand, 0, 1, epsabs=1e-12)[0]


def leading(kappa, p):
    return 3 * (1 - p) / (8 * kappa)


# Derived integral against the discretized kinetic equation.
worst = 0.0
for kappa_test, p_test in [(2, 0.0), (2, 0.5), (5, 0.3), (10, 0.8)]:
    direct = kinetic_film(kappa_test, p_test, p_test)[0]
    worst = max(worst, abs(direct - fuchs_sondheimer(kappa_test, p_test)))
assert worst < 2e-5
assert abs(kinetic_film(5, 1.0, 1.0)[0] - 1) < 1e-8

# Leading resistivity term, and the size of the next one.
second_order = []
for kappa_test in (8, 16, 32):
    delta_test = leading(kappa_test, 0.2)
    excess_test = 1 / kinetic_film(kappa_test, 0.2, 0.2)[0] - 1
    second_order.append((excess_test / delta_test - 1) / delta_test)
assert all(1 < c < 1.1 for c in second_order)
assert second_order[0] > second_order[1] > second_order[2]

# Unequal surfaces act through their mean specular fraction.
unequal = kinetic_film(16, 0.0, 0.6)[0]
assert abs(1 - unequal - leading(16, 0.3)) < 1e-6

# Exponentially small remainder of the conductivity, at high precision.
mp.mp.dps = 50
kappa_mp, p_mp = mp.mpf(60), mp.mpf(1) / 5


def precise_integrand(mu):
    e = mp.exp(-kappa_mp / mu) if mu > 0.01 else mp.mpf(0)
    return (mu - mu**3) * (1 - e) / (1 - p_mp * e)


ratio_mp = 1 - 3 * (1 - p_mp) / (2 * kappa_mp) * mp.quad(
    precise_integrand, [0, 0.25, 0.5, 0.75, 1])
delta_mp = 3 * (1 - p_mp) / (8 * kappa_mp)
remainder = ratio_mp - 1 + delta_mp
assert 0 < remainder < delta_mp * mp.exp(-kappa_mp)
tail_ratio = float(remainder * kappa_mp**3 * mp.exp(kappa_mp)
                   / (3 * (1 - p_mp)**2))
# The two corrections come from expanding the integrand about mu = 1.
assert abs(tail_ratio - (1 - 9 / 60 + 75 / 60**2)) < 0.005

# Worked film: rough TiN resistivity and carrier density, a chosen specular
# fraction, and a free-electron mean free path, far below fitted TiN values.
rho0 = 20.0          # microohm cm
density = 5e22       # cm^-3
d = 50.0             # nm
p = 0.2
temperature = 300.0  # K
n_si = density * 1e6
kf_si = (3 * np.pi**2 * n_si)**(1 / 3)
lam = const.hbar * kf_si / (n_si * const.e**2 * rho0 * 1e-8) * 1e9
ef = (const.hbar * kf_si)**2 / (2 * const.m_e) / const.e
kappa = d / lam
delta = leading(kappa, p)
film_ratio, profile = kinetic_film(kappa, p, p)
excess = 1 / film_ratio - 1
missing = 3 * lam * (1 - p) / 8
sheet_resistance = rho0 * 1e-8 / film_ratio / (d * 1e-9)
apparent_d = rho0 * 1e-8 / sheet_resistance * 1e9
assert abs(apparent_d - (d - missing)) < 1e-4
assert abs(profile[0] - (1 + p) / 2) < 1e-4
assert abs(profile[len(profile) // 2] - 1) < 1e-3

# Bulk conductivity from its Fermi-surface definition, in atomic units.
kt = const.k * temperature / const.e
bohr = const.physical_constants['atomic unit of length'][0]
hartree = const.physical_constants['Hartree energy in eV'][0]


def thermal_average(function):
    return quad(lambda x: function(ef + kt * x) / (4 * np.cosh(x / 2)**2),
                -35, 35, epsabs=1e-12, limit=200)[0]


tau_au = (lam * 1e-9 / bohr) / (kf_si * bohr)
angle_part = quad(lambda c: (1 - c**2) / 2, -1, 1)[0]
k_cubed = thermal_average(lambda energy: (2 * energy / hartree)**1.5)
sigma_au = 2 / (2 * np.pi)**3 * 2 * np.pi * angle_part * tau_au * k_cubed
rho_definition = 1e8 / (sigma_au * const.e**2 / (const.hbar * bohr))
assert abs(rho_definition / rho0 - 1) < 1e-3

# Stoney stress against force and moment balance of a two-layer plate.
wafer_modulus, film_modulus = 150e9, 500e9   # Pa, biaxial
wafer_h, film_h = 500e-6, d * 1e-9           # m
curvature = 0.008                            # 1/m


def moment(order, low, high):
    return (high**(order + 1) - low**(order + 1)) / (order + 1)


half = wafer_h / 2
misfit_stress = 1e9
# Coordinates are scaled by the wafer thickness for good conditioning.
low, high, top = -0.5, 0.5, 0.5 + film_h / wafer_h
stiff = np.array([[wafer_modulus * moment(i + j, low, high)
                   + film_modulus * moment(i + j, high, top)
                   for j in range(2)] for i in range(2)])
load = -misfit_stress * np.array([moment(i, high, top) for i in range(2)])
strain0, bend = np.linalg.solve(stiff, load)
balance_stress = misfit_stress + film_modulus * (strain0 + 0.5 * bend)
stoney_test = wafer_modulus * wafer_h * abs(bend) / (6 * film_h)
assert abs(stoney_test / balance_stress - 1) < 1e-3

force = wafer_modulus * wafer_h**2 * curvature / 6
true_stress = force / film_h / 1e9
wrong_stress = force / (apparent_d * 1e-9) / 1e9
corrected_stress = force / ((apparent_d + missing) * 1e-9) / 1e9
assert abs(corrected_stress / true_stress - 1) < 1e-5

# Neglected effect: angle-dependent reflection from a rough surface.
roughness = 0.1  # nm, rms
phase = (2 * kf_si * 1e-9 * roughness)**2
p_mean = 4 * quad(lambda m: (m - m**3) * np.exp(-phase * m**2), 0, 1)[0]
p_angles = np.exp(-phase * MU**2)
rough_ratio = kinetic_film(16, p_angles, p_angles)[0]
assert abs(1 - rough_ratio - leading(16, p_mean)) < 1e-6

# Neglected effect: grain boundaries normal to the current.
grain_size, grain_reflection = 50.0, 0.2
alpha = lam / grain_size * grain_reflection / (1 - grain_reflection)
grain_excess = 1 / (3 * quad(lambda x: x**3 / (x + alpha), 0, 1)[0]) - 1

# Neglected effect: ellipsoidal Fermi surface at fixed n and bulk rho0.
mass_plane, mass_normal = 1.0, 2.0


def radius(c):
    return ((1 - c**2) / mass_plane + c**2 / mass_normal)**-0.5


volume = quad(lambda c: radius(c)**3, 0, 1)[0]
top_int = quad(lambda c: radius(c)**6 * (1 - c**2) * c / mass_normal, 0, 1)[0]
bottom_int = quad(lambda c: radius(c)**5 * (1 - c**2), 0, 1)[0]
mass_factor = mass_plane * top_int / bottom_int * volume**(-1 / 3) / (3 / 8)
assert abs(mass_factor - (mass_plane / mass_normal)**(2 / 3)) < 1e-8

# Other neglected effects.
thermal_shift = (thermal_average(lambda energy: energy**2)
                 / thermal_average(lambda energy: energy**1.5)
                 / np.sqrt(ef) - 1)
rho_slope, warming = 0.04, 10.0  # microohm cm/K (rough), K
drift = rho_slope * warming / rho0
strain = true_stress * 1e9 / film_modulus
subbands = int(kf_si * d * 1e-9 / np.pi)
level_ratio = np.pi * lam / d  # subband spacing over hbar/tau

print(f"Largest kinetic-minus-integral difference: {worst:.1e}")
print("Second-order coefficient at d/lambda=8,16,32:",
      " ".join(f"{c:.4f}" for c in second_order))
print(f"Remainder / its asymptote at d/lambda=60: {tail_ratio:.4f}")
print(f"Input bulk resistivity: {rho0:.1f} microohm cm")
print(f"Input carrier density: {density:.1e} cm^-3")
print(f"Input film thickness: {d:.1f} nm")
print(f"Input specular fraction: {p:.2f}")
print(f"Input temperature: {temperature:.0f} K")
print(f"Fermi wave number: {kf_si*1e-9:.3f} nm^-1")
print(f"Fermi energy: {ef:.3f} eV")
print(f"Free-electron mean free path: {lam:.3f} nm")
print(f"d/lambda: {kappa:.3f}")
print(f"Resistivity from Fermi integral: {rho_definition:.3f} microohm cm")
print(f"Leading resistivity fraction: {100*delta:.3f} %")
print(f"Full-model resistivity fraction: {100*excess:.3f} %")
print(f"Leading added resistivity: {rho0*delta:.4f} microohm cm")
print(f"Full-model film resistivity: {rho0/film_ratio:.4f} microohm cm")
print(f"Surface current / bulk current: {profile[0]:.4f}")
print(f"Sheet resistance: {sheet_resistance:.4f} ohm per square")
print(f"Missing thickness: {missing:.3f} nm = {10*missing:.2f} angstrom")
print(f"Apparent thickness: {apparent_d:.3f} nm")
print(f"Input wafer biaxial modulus: {wafer_modulus/1e9:.0f} GPa")
print(f"Input wafer thickness: {wafer_h*1e6:.0f} micrometre")
print(f"Input wafer curvature: {curvature:.4f} m^-1")
print(f"Film force per width: {force:.2f} N/m")
print(f"Stress with true thickness: {true_stress:.4f} GPa")
print(f"Stress with apparent thickness: {wrong_stress:.4f} GPa")
print(f"Stress after thickness correction: {corrected_stress:.4f} GPa")
for thickness in (5, 10, 20, 50, 100):
    k_row = thickness / lam
    full_row = 1 / fuchs_sondheimer(k_row, p) - 1
    print(f"d={thickness} nm: leading {100*leading(k_row, p):.3f} %, "
          f"full model {100*full_row:.3f} %")
print(f"Input grain size: {grain_size:.0f} nm")
print(f"Input grain-boundary reflection: {grain_reflection:.2f}")
print(f"Grain-boundary resistivity fraction: {100*grain_excess:.2f} %")
print(f"Input rough resistivity slope: {rho_slope:.3f} microohm cm/K")
print(f"Bulk resistivity drift for {warming:.0f} K: {100*drift:.2f} %")
print(f"Input rough film biaxial modulus: {film_modulus/1e9:.0f} GPa")
print(f"In-plane film strain: {100*strain:.3f} %")
print(f"Sheet-resistance strain shift, fixed tau: {200*strain:.3f} %")
print(f"Input rms roughness: {roughness:.2f} nm")
print(f"Mean specular fraction for that roughness: {p_mean:.3f}")
print(f"Leading fraction for it, rest fully diffuse: {100*leading(kappa, p_mean):.3f} %")
print(f"Surface-term factor, normal/plane mass 2: {mass_factor:.3f}")
print(f"Thermal shift of surface term: {100*thermal_shift:.4f} %")
print(f"Occupied subbands: {subbands}")
print(f"Subband spacing / lifetime broadening: {level_ratio:.3f}")
print("success")
```

Output:

```
Largest kinetic-minus-integral difference: 2.4e-08
Second-order coefficient at d/lambda=8,16,32: 1.0385 1.0191 1.0095
Remainder / its asymptote at d/lambda=60: 0.8682
Input bulk resistivity: 20.0 microohm cm
Input carrier density: 5.0e+22 cm^-3
Input film thickness: 50.0 nm
Input specular fraction: 0.20
Input temperature: 300 K
Fermi wave number: 11.397 nm^-1
Fermi energy: 4.949 eV
Free-electron mean free path: 4.682 nm
d/lambda: 10.679
Resistivity from Fermi integral: 19.999 microohm cm
Leading resistivity fraction: 2.809 %
Full-model resistivity fraction: 2.891 %
Leading added resistivity: 0.5619 microohm cm
Full-model film resistivity: 20.5781 microohm cm
Surface current / bulk current: 0.6000
Sheet resistance: 4.1156 ohm per square
Missing thickness: 1.405 nm = 14.05 angstrom
Apparent thickness: 48.595 nm
Input wafer biaxial modulus: 150 GPa
Input wafer thickness: 500 micrometre
Input wafer curvature: 0.0080 m^-1
Film force per width: 50.00 N/m
Stress with true thickness: 1.0000 GPa
Stress with apparent thickness: 1.0289 GPa
Stress after thickness correction: 1.0000 GPa
d=5 nm: leading 28.093 %, full model 32.957 %
d=10 nm: leading 14.047 %, full model 15.896 %
d=20 nm: leading 7.023 %, full model 7.543 %
d=50 nm: leading 2.809 %, full model 2.891 %
d=100 nm: leading 1.405 %, full model 1.425 %
Input grain size: 50 nm
Input grain-boundary reflection: 0.20
Grain-boundary resistivity fraction: 3.48 %
Input rough resistivity slope: 0.040 microohm cm/K
Bulk resistivity drift for 10 K: 2.00 %
Input rough film biaxial modulus: 500 GPa
In-plane film strain: 0.200 %
Sheet-resistance strain shift, fixed tau: 0.400 %
Input rms roughness: 0.10 nm
Mean specular fraction for that roughness: 0.311
Leading fraction for it, rest fully diffuse: 2.419 %
Surface-term factor, normal/plane mass 2: 0.630
Thermal shift of surface term: 0.0056 %
Occupied subbands: 181
Subband spacing / lifetime broadening: 0.294
success
```
